# Which Band-by-Band Born Charge Contributions Are Independent of Gauge?: a numerical check

```python
"""
Result under test: Born-charge contributions of single Wannier functions in a
connected group of bands depend on the gauge. The sum over an isolated group
is invariant when the gauge does not mix it with other groups; the total is
always invariant.

Model: H = -d^2/dx^2 + V in Rydberg units, with an even and an odd transverse
mode. A atoms zigzag about the axis and B atoms lie on it. Each cell of length
a has two A and two B atoms. uA, uB are sublattice displacements along x.
X_n is a Wannier centre. The contribution of Wannier function n to the charge
per atom is -dX_n/du, in units of e (spin factor 2 divided by 2 moving atoms).
For an energy-ordered band, the zone-averaged curvature replaces dX_n/du; it
does not depend on the phases of the band's states.
Curvature sums over states are compared with finite differences of centres
measured from real-space Wannier densities.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm

a = 12.0             # cell length, bohr
depth_A = 2.0        # well depth, Ry
depth_B = 1.2        # well depth, Ry
width = 0.8          # Gaussian standard deviation, bohr
mode_offset = 2.0    # odd-mode energy offset, Ry
mode_coupling = 0.5  # ratio of mode-mixing to diagonal A potential
core_A, core_B = 2.0, 2.0
n_max = 18
n_g = 2 * n_max + 1
integers = np.arange(-n_max, n_max + 1)
G = 2 * np.pi * integers / a
dG = G[:, None] - G[None, :]
dG_both = np.tile(dG, (2, 2))
shape = width * np.sqrt(2 * np.pi) / a * np.exp(-(width * dG) ** 2 / 2)


def potentials(uA, uB):
    """Plane-wave matrices of the A and B sublattice potentials."""
    up = np.exp(-1j * dG * uA)
    down = np.exp(-1j * dG * (a / 2 + uA))
    on_axis = (np.exp(-1j * dG * (a / 4 + uB))
               + np.exp(-1j * dG * (3 * a / 4 + uB)))
    same = -depth_A * shape * (up + down)
    cross = -mode_coupling * depth_A * shape * (up - down)
    b_part = -depth_B * shape * on_axis
    zero = np.zeros_like(b_part)
    return (np.block([[same, cross], [cross, same]]),
            np.block([[b_part, zero], [zero, b_part]]))


def hamiltonian(k, V):
    kinetic = (k + G) ** 2
    return V + np.diag(np.concatenate([kinetic, kinetic + mode_offset]))


# ---- Road 1: curvature from sums over states, at zero displacement ----
VA, VB = potentials(0.0, 0.0)
V0 = VA + VB
nodes, weights = np.polynomial.legendre.leggauss(40)
terms = {"A": np.zeros((4, 2 * n_g)), "B": np.zeros((4, 2 * n_g))}
for node, weight in zip(nodes, weights):
    k = np.pi / a * node
    E, C = np.linalg.eigh(hamiltonian(k, V0))
    velocity = np.tile(2 * (k + G), 2)
    K = C[:, :4].conj().T @ (velocity[:, None] * C)
    gap = E[:4, None] - E[None, :]
    gap[np.arange(4), np.arange(4)] = np.inf
    for atom, V in (("A", VA), ("B", VB)):
        F = C.conj().T @ (-1j * dG_both * V) @ C[:, :4]
        terms[atom] += weight / 2 * 2 * np.imag(K * F.T) / gap ** 2

band_B = terms["B"].sum(axis=1)
band_A = terms["A"].sum(axis=1)
group_B = np.array([band_B[:2].sum(), band_B[2:].sum()])
group_A = np.array([band_A[:2].sum(), band_A[2:].sum()])
transport_B = terms["B"][:, 4:].sum(axis=1)
transport_group = np.array([transport_B[:2].sum(), transport_B[2:].sum()])

# ---- Road 2: Wannier functions and their real-space centres ----
n_k = 32
k_integers = np.arange(-n_k // 2, n_k // 2)
k_mesh = 2 * np.pi * k_integers / (n_k * a)
n_points = 80 * n_k
length = n_k * a
x = (np.arange(n_points) * length / n_points + length / 2) % length - length / 2
q_index = (k_integers[:, None] + n_k * integers[None, :]) % n_points


def solve_mesh(uB):
    V = sum(potentials(0.0, uB))
    solved = [np.linalg.eigh(hamiltonian(k, V)) for k in k_mesh]
    return (np.array([s[0][:5] for s in solved]),
            np.array([s[1][:, :4] for s in solved]))


def gaussian_trials(sites):
    """Unit-width Gaussians in the even mode at the given positions."""
    q = k_mesh[:, None] + G[None, :]
    trial = np.zeros((n_k, 2 * n_g, len(sites)), complex)
    for i, site in enumerate(sites):
        trial[:, :n_g, i] = np.exp(-q ** 2 / 2 - 1j * q * site)
    return trial


def project(states, trial):
    """Project trials on a band space and orthonormalize symmetrically."""
    result = []
    for C, T in zip(states, trial):
        left, singular, right = np.linalg.svd(C.conj().T @ T)
        assert singular.min() > 1e-4 * singular.max()
        result.append(C @ left @ right)
    return np.array(result)


def position_matrix(W):
    """Matrix <W_i|x|W_j> evaluated on the real-space grid."""
    count = W.shape[2]
    coeff = np.zeros((2, count, n_points), complex)
    for mode in range(2):
        for i in range(count):
            coeff[mode, i, q_index] = W[:, mode * n_g:(mode + 1) * n_g, i]
    f = np.fft.ifft(coeff, axis=2) * np.sqrt(n_points / n_k)
    return sum((f[mode].conj() * x) @ f[mode].T for mode in range(2))


h = 0.005
mesh = {u: solve_mesh(u) for u in (-h, 0.0, h)}
energies = mesh[0.0][0]
gap_12 = energies[:, 2].min() - energies[:, 1].max()
gap_23 = energies[:, 4].min() - energies[:, 3].max()
assert gap_12 > 0.05 and gap_23 > 0.05

trial_1 = gaussian_trials([0.0, a / 2])
trial_2 = gaussian_trials([a / 4, 3 * a / 4])
W1 = {u: project(mesh[u][1][:, :, :2], trial_1) for u in mesh}
W2 = {u: project(mesh[u][1][:, :, 2:], trial_2) for u in mesh}


def derivative(functions):
    """Central difference of the position matrix with respect to uB."""
    return (position_matrix(functions[h])
            - position_matrix(functions[-h])).real / (2 * h)


D1, D2 = derivative(W1), derivative(W2)
wannier_1, wannier_2 = np.diag(D1), np.diag(D2)
assert abs(wannier_1.sum() - group_B[0]) < 1e-4
assert abs(wannier_2.sum() - group_B[1]) < 1e-4
# Glide-related functions share their group's response equally.
assert abs(wannier_1[0] - wannier_1[1]) < 1e-4
assert abs(wannier_2[0] - wannier_2[1]) < 1e-4
# Energy-ordered bands do not.
assert abs(band_B[0] - band_B[1]) > 0.01
assert abs(band_B[2] - band_B[3]) > 0.01

# ---- Rotation that changes with displacement ----
X1 = position_matrix(W1[0.0]).real
separation = X1[1, 1] - X1[0, 0]
rotated = {}
for eta in (0.0, 0.1, -0.3):
    turned = {}
    for u in (-h, h):
        c, s = np.cos(np.pi / 4 + eta * u), np.sin(np.pi / 4 + eta * u)
        turned[u] = W1[u] @ np.array([[c, -s], [s, c]])
    rotated[eta] = np.diag(derivative(turned))
    predicted = wannier_1.mean() + D1[0, 1] + eta * separation
    assert abs(rotated[eta][0] - predicted) < 1e-4
    assert abs(rotated[eta].sum() - group_B[0]) < 1e-4

# ---- Generic smooth k-dependent complex gauge inside the first group ----
M0 = np.array([[0.3, 0.4 - 0.2j], [0.4 + 0.2j, -0.1]])
M1 = np.array([[0.0, 0.05], [0.05, 0.0]])
M2 = np.array([[0.2, 0.1j], [-0.1j, -0.3]])
M3 = np.array([[0.1, 0.2], [0.2, 0.0]])
generic = {}
for u in (-h, h):
    U = np.array([expm(1j * (M0 + u * M1 + M2 * np.cos(k * a)
                             + M3 * np.sin(k * a))) for k in k_mesh])
    generic[u] = W1[u] @ U
generic_1 = np.diag(derivative(generic))
assert abs(generic_1.sum() - group_B[0]) < 1e-4
assert abs(generic_1[0] - wannier_1[0]) > 1e-3

# ---- Parallel transport of the whole occupied space ----
start = np.concatenate([W1[0.0], W2[0.0]], axis=2)
carried = {u: project(mesh[u][1], start) for u in (-h, h)}
carried_d = np.diag(derivative(carried))
assert abs(carried_d[:2].sum() - transport_group[0]) < 1e-4
assert abs(carried_d[2:].sum() - transport_group[1]) < 1e-4
assert abs(transport_group[0] - group_B[0]) > 0.01
assert abs(transport_group.sum() - group_B.sum()) < 1e-8

# ---- Rigid translation: zone-edge slope against curvature ----
step = 1e-3
edge = [np.linalg.eigvalsh(hamiltonian(np.pi / a - j * step, V0))[:4]
        for j in range(3)]
assert abs(edge[0][0] - edge[0][1]) < 1e-8
assert abs(edge[0][2] - edge[0][3]) < 1e-8
slope = (3 * edge[0] - 4 * edge[1] + edge[2]) / (2 * step)
translation = band_A + band_B
assert np.allclose(translation, 1 - a * slope / (2 * np.pi), atol=2e-4)
assert np.all(np.abs(translation - 1) > 0.01)
assert np.allclose(group_A + group_B, 2.0, atol=1e-6)

Z_A = core_A - group_A.sum()
Z_B = core_B - group_B.sum()
assert abs(Z_A + Z_B) < 1e-6
assert abs(Z_B - (core_B - wannier_1.sum() - wannier_2.sum())) < 2e-4


def show(label, value, unit):
    print(f"{label}: {value:.4f} {unit}")


show("Cell length a", a, "bohr")
show("A well depth", depth_A, "Ry")
show("B well depth", depth_B, "Ry")
show("Well width (std. dev.)", width, "bohr")
show("Odd-mode offset", mode_offset, "Ry")
show("Mode-coupling ratio", mode_coupling, "(dimensionless)")
show("Core charge A", core_A, "e")
show("Core charge B", core_B, "e")
show("Gap between groups 1 and 2", gap_12, "Ry")
show("Gap above group 2", gap_23, "Ry")
print("Contributions to the charge of B:")
for n in range(4):
    show(f"Energy-ordered band {n + 1}", -band_B[n], "e")
show("Group 1 sum", -group_B[0], "e")
show("Group 2 sum", -group_B[1], "e")
for i in range(2):
    show(f"Group 1 Wannier {i + 1}", -wannier_1[i], "e")
for i in range(2):
    show(f"Group 2 Wannier {i + 1}", -wannier_2[i], "e")
show("Group 1 centre separation", separation, "bohr")
show("Group 1 d Re X_12/du", D1[0, 1], "(dimensionless)")
for eta, values in rotated.items():
    for i in range(2):
        show(f"Rotated {i + 1}, eta={eta:.1f} rad/bohr", -values[i], "e")
for i in range(2):
    show(f"Generic gauge, function {i + 1}", -generic_1[i], "e")
show("Parallel transport, group 1", -transport_group[0], "e")
show("Parallel transport, group 2", -transport_group[1], "e")
show("Electronic total for B", -group_B.sum(), "e")
print("Rigid translation, averaged curvature (1 if a centre moves with the crystal):")
for n in range(4):
    show(f"Band {n + 1} edge slope", slope[n], "Ry bohr")
    show(f"Band {n + 1} translation", translation[n], "(dimensionless)")
show("Born charge of A", Z_A, "e")
show("Born charge of B", Z_B, "e")
print(f"Born charge of B: {Z_B * constants.e:.4e} C")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Cell length a: 12.0000 bohr
A well depth: 2.0000 Ry
B well depth: 1.2000 Ry
Well width (std. dev.): 0.8000 bohr
Odd-mode offset: 2.0000 Ry
Mode-coupling ratio: 0.5000 (dimensionless)
Core charge A: 2.0000 e
Core charge B: 2.0000 e
Gap between groups 1 and 2: 0.6841 Ry
Gap above group 2: 0.4799 Ry
Contributions to the charge of B:
Energy-ordered band 1: 0.2331 e
Energy-ordered band 2: 0.6035 e
Energy-ordered band 3: -0.7677 e
Energy-ordered band 4: -2.4311 e
Group 1 sum: 0.8366 e
Group 2 sum: -3.1988 e
Group 1 Wannier 1: 0.4183 e
Group 1 Wannier 2: 0.4183 e
Group 2 Wannier 1: -1.5994 e
Group 2 Wannier 2: -1.5994 e
Group 1 centre separation: 6.0000 bohr
Group 1 d Re X_12/du: 0.0632 (dimensionless)
Rotated 1, eta=0.0 rad/bohr: 0.3551 e
Rotated 2, eta=0.0 rad/bohr: 0.4815 e
Rotated 1, eta=0.1 rad/bohr: -0.2449 e
Rotated 2, eta=0.1 rad/bohr: 1.0815 e
Rotated 1, eta=-0.3 rad/bohr: 2.1551 e
Rotated 2, eta=-0.3 rad/bohr: -1.3185 e
Generic gauge, function 1: 0.2338 e
Generic gauge, function 2: 0.6028 e
Parallel transport, group 1: 0.1478 e
Parallel transport, group 2: -2.5100 e
Electronic total for B: -2.3622 e
Rigid translation, averaged curvature (1 if a centre moves with the crystal):
Band 1 edge slope: 0.1873 Ry bohr
Band 1 translation: 0.6424 (dimensionless)
Band 2 edge slope: -0.1873 Ry bohr
Band 2 translation: 1.3576 (dimensionless)
Band 3 edge slope: 0.9856 Ry bohr
Band 3 translation: -0.8823 (dimensionless)
Band 4 edge slope: -0.9856 Ry bohr
Band 4 translation: 2.8823 (dimensionless)
Born charge of A: 0.3622 e
Born charge of B: -0.3622 e
Born charge of B: -5.8036e-20 C
ALL CHECKS PASSED
```
